# Space-time symmetry and harmonic selection rules

I treat electrons of charge $-e$ in a prescribed, spatially uniform field of period $T=2\pi/\omega$, in the electric dipole approximation. Unless I say otherwise, the field is circular:

$$\mathbf E=E_0(\cos\omega t,\ \sin\omega t,\ 0),\qquad \mathbf A=\frac{E_0}{\omega}(-\sin\omega t,\ \cos\omega t,\ 0),\qquad \mathbf E=-\dot{\mathbf A}.$$

It turns counterclockwise as seen from $+z$. For any vector I write $v_+=v_x+iv_y$, and I expand a periodic in-plane current as

$$j_+(t)=\sum_{n=-\infty}^{\infty}j_n\,e^{in\omega t}.$$

Since $j_+$ is complex, $j_n$ and $j_{-n}$ are independent. The harmonic of order $q>0$ has a co-rotating part $j_q$ and a counter-rotating part $j_{-q}$, both senses being judged from $+z$. By emission I mean the coherent radiation of the mean current, so an order missing from the current is missing from the emission.

## Problem 1. The symmetry that survives the drive

Let $H(t)=H_0+e\,\mathbf E(t)\cdot\mathbf r$ act on a finite-dimensional state space. Let $R$ be the counterclockwise rotation by $2\pi/N$ about $z$, and let its unitary operator $U$ satisfy $UH_0U^\dagger=H_0$ and $U^\dagger\mathbf rU=R\,\mathbf r$. For integer total spin $U^N=1$; for half-integer spin $U$ belongs to the double group and $U^N=-1$. Find a symmetry of the driven system and the quantum number it gives to Floquet states.

**Solution.** From $U\mathbf rU^\dagger=R^{-1}\mathbf r$ I get $U(\mathbf E\cdot\mathbf r)U^\dagger=(R\mathbf E)\cdot\mathbf r$. Rotating the circular field is the same as advancing it, $R\mathbf E(t)=\mathbf E(t+T/N)$. Therefore

$$UH(t)U^\dagger=H(t+T/N).\tag{1}$$

By Floquet's theorem there is a basis of solutions $\psi=e^{-i\varepsilon t/\hbar}u(t)$, where $u$ has period $T$ and is an eigenfunction of $\mathcal K=H(t)-i\hbar\,\partial_t$ with quasienergy $\varepsilon$. On periodic functions, with the time-averaged inner product, I define the unitary operator

$$(Pu)(t)=U\,u(t-T/N).$$

It commutes with $\partial_t$. It turns $H(t)$ into $UH(t-T/N)U^\dagger$, which is $H(t)$ by (1). Hence $[P,\mathcal K]=0$, and I can diagonalise $P$ within each eigenspace of $\mathcal K$.

A shift by a whole period leaves $u$ unchanged, so $P^N=U^N=\pm1$. The eigenvalues of $P$ are then $e^{-2\pi im/N}$, with $m$ defined modulo $N$, integer for the upper sign and half-integer for the lower. The eigenvalue equation reads

$$u(t+T/N)=e^{2\pi im/N}\,U\,u(t).\tag{2}$$

The same solution $\psi$ can be written with $u\,e^{is\omega t}$ and $\varepsilon+s\hbar\omega$ for any integer $s$. This changes $m$ to $m+s$: each quantum $\hbar\omega$ added to the quasienergy adds one unit to the label.

## Problem 2. The allowed orders

Find the Fourier components of the dipole between two states that obey (2), and deduce the harmonic spectrum.

**Solution.** I set $X_{12}(t)=\langle u_1(t)|r_+|u_2(t)\rangle$. The rotation acts on $r_+$ as $U^\dagger r_+U=e^{2\pi i/N}r_+$. Using (2) for both states gives

$$X_{12}(t+T/N)=e^{2\pi i(1+m_2-m_1)/N}X_{12}(t).$$

The same time shift multiplies a Fourier component $e^{in\omega t}$ by $e^{2\pi in/N}$. A component must therefore vanish unless

$$n\equiv1+m_2-m_1\pmod N.$$

In a coherent superposition of the two states, the cross term oscillates at the frequencies $n\omega+(\varepsilon_1-\varepsilon_2)/\hbar$. To exclude such terms I take as a premise that the system is in one state of the basis (2), or in an incoherent mixture of them.

In each diagonal element the labels cancel, whether they are integer or half-integer, which leaves $n\equiv1\pmod N$. The current is proportional to $-e\,d\langle\mathbf r\rangle/dt$ and obeys the same condition. Separating positive from negative $n$, I obtain

$$\begin{aligned}q&=Nl+1,\quad l=0,1,2,\dots&&\text{co-rotating},\\ q&=Nl-1,\quad l=1,2,\dots&&\text{counter-rotating}.\end{aligned}\tag{3}$$

For $N\ge3$ the two series share no order, because a common order would require $N$ to divide 2. Each allowed in-plane harmonic is then circularly polarised. The axial component has $U^\dagger zU=z$, so the same argument confines it to the orders $q=Nl$.

## Problem 3. Half a period

Let the field have any polarisation, subject to $\mathbf E(t+T/2)=-\mathbf E(t)$. Find the rule when $H_0$ has (a) an inversion centre, or (b) a twofold axis perpendicular to the field at all times.

**Solution.** The derivation of (2) used $R\mathbf E(t)=\mathbf E(t+T/N)$, the invariance of $H_0$ and $U^N=\pm1$. These hold with $N=2$ in both cases, with $R$ now the inversion or the half turn. For the states admitted in Problem 2,

$$\langle\mathbf r\rangle(t+T/2)=R\,\langle\mathbf r\rangle(t).$$

The shift multiplies the harmonic of order $q$ by $(-1)^q$. A component that $R$ reverses therefore contains only odd orders, and a component that $R$ preserves contains only even orders.

(a) Inversion reverses all three components, so all even harmonics vanish.

(b) The half turn reverses the two components perpendicular to its axis, which carry odd harmonics. It preserves the component along the axis, which carries even harmonics.

A circular field also changes sign after $T/2$. If system and state have both the threefold symmetry and the inversion symmetry, $n$ must be odd and congruent to 1 modulo 3. For the in-plane current this means $n\equiv1\pmod 6$, or the orders $6l\pm1$. The axial component is confined to the odd multiples of 3.

## Problem 4. A crystal with relaxation

Independent electrons in a two-dimensional crystal have the Bloch Hamiltonian $h(\mathbf k)$, a finite matrix that may include spin-orbit coupling. In the field it becomes $H_{\mathbf k}(t)=h(\mathbf k+e\mathbf A(t)/\hbar)$. Suppose that a space-group operation with point part $R$ gives $Uh(\mathbf k)U^\dagger=h(R\mathbf k)$, and that $R\mathbf A(t)=\mathbf A(t+T/N)$. Let the density matrix obey the model equation

$$\dot\rho_{\mathbf k}=-\frac i\hbar[H_{\mathbf k},\rho_{\mathbf k}]-\frac{\rho_{\mathbf k}-f(H_{\mathbf k})}{\tau},$$

with $f$ the Fermi function and $\tau>0$ a constant. Show that the steady current obeys the selection rules.

**Solution.** The operation now connects different wave vectors:

$$UH_{\mathbf k}(t)U^\dagger=H_{R\mathbf k}(t+T/N).$$

I first show that the steady state is unique. The difference $D$ of two solutions obeys the homogeneous equation. The commutator does not change $\mathrm{Tr}\,D^\dagger D$, so this quantity decays as $e^{-2t/\tau}$. Evolution over one period is thus a contraction. By the Banach fixed-point theorem there is a single periodic solution, and every other solution approaches it.

The matrix $U^\dagger\rho_{R\mathbf k}(t+T/N)U$ is periodic and solves the same equation as $\rho_{\mathbf k}(t)$. By uniqueness the two are equal. The steady state has the symmetry whatever the initial state was, which replaces the premise on the state in Problem 2.

With $S$ the cell area and the bar an average over the Brillouin zone, the sheet current is

$$\mathbf j(t)=-\frac{e}{\hbar S}\,\overline{\mathrm{Tr}\,\big(\rho_{\mathbf k}\nabla_{\mathbf k}H_{\mathbf k}\big)}.\tag{4}$$

Differentiating the symmetry relation gives $(\nabla h)(R\mathbf k)=R\,U\,\nabla h(\mathbf k)\,U^\dagger$. The contribution of $R\mathbf k$ at time $t+T/N$ is therefore $R$ times the contribution of $\mathbf k$ at time $t$. Since $R$ maps the zone onto itself,

$$\mathbf j(t+T/N)=R\,\mathbf j(t).$$

For a rotation about $z$ this reads $j_+(t+T/N)=e^{2\pi i/N}j_+(t)$, which gives (3). For $N=2$ it gives the rules of Problem 3. The proof carries over to three dimensions with the cell volume in place of $S$.

## Problem 5. Amplitudes on a honeycomb lattice

To see whether the allowed orders occur, I take a honeycomb model of lattice constant $a$. Its A sites have energy 0 and its B sites have energy $\Delta>0$. The three bonds from A to B are $\boldsymbol\delta_\nu=d(\cos\phi_\nu,\sin\phi_\nu)$, with $\phi_\nu=2\pi\nu/3$, $\nu=0,1,2$ and $d=a/\sqrt3$. The hopping element is

$$h_{BA}(\mathbf k)=-\gamma\sum_\nu e^{-i\mathbf k\cdot\boldsymbol\delta_\nu}.$$

There is no relaxation. At each $\mathbf k$, two electrons of opposite spin occupy the Floquet state that tends to $|A\rangle$ as $\gamma\to0$. Find the current to order $\gamma^2$ and to all orders in the field, provided $\Delta+n\hbar\omega\ne0$ for every integer $n$.

**Solution.** A rotation by $2\pi/3$ permutes the bonds, so $h(R\mathbf k)=h(\mathbf k)$ and $N=3$. The substitution $\mathbf k\to\mathbf k+e\mathbf A/\hbar$ turns the hopping on bond $\nu$ into

$$H_\nu=-\gamma\,e^{i\beta\sin\theta_\nu},\qquad \theta_\nu=\omega t-\phi_\nu,\qquad \beta=\frac{eE_0d}{\hbar\omega}.$$

To first order in $\gamma$ the occupied state is $|A\rangle+\sum_\nu b_\nu e^{-i\mathbf k\cdot\boldsymbol\delta_\nu}|B\rangle$, where

$$i\hbar\,\dot b_\nu=\Delta\,b_\nu+H_\nu.$$

The Jacobi–Anger expansion $e^{i\beta\sin\theta}=\sum_pJ_p(\beta)e^{ip\theta}$, with $J_p$ the Bessel functions, gives the periodic solution

$$b_\nu=\gamma\sum_p\frac{J_p(\beta)}{\Delta+p\hbar\omega}\,e^{ip\theta_\nu}.$$

When I insert this state into (4), terms that mix two bonds carry a factor $e^{i\mathbf k\cdot(\boldsymbol\delta_\nu-\boldsymbol\delta_{\nu'})}$. The difference of two distinct bond vectors is a nonzero lattice vector, so these terms average to zero over the zone. Each bond then contributes the velocity $\boldsymbol\delta_\nu(2/\hbar)\,\mathrm{Im}(b_\nu^*H_\nu)$. By the equation for $b_\nu$, this equals $\boldsymbol\delta_\nu\,d|b_\nu|^2/dt$. Counting both spins,

$$\mathbf j=-\frac{2e}{S}\sum_\nu\boldsymbol\delta_\nu\frac{d|b_\nu|^2}{dt},\qquad |b_\nu|^2=\sum_nw_n\,e^{in\theta_\nu},$$

with the real coefficients

$$w_n=w_{-n}=\gamma^2\sum_p\frac{J_p(\beta)\,J_{p+n}(\beta)}{(\Delta+p\hbar\omega)\,\big(\Delta+(p+n)\hbar\omega\big)}.\tag{5}$$

In $j_+$ the direction of a bond supplies $e^{i\phi_\nu}$ and its time delay supplies $e^{-in\phi_\nu}$. The sum $\sum_\nu e^{i(1-n)\phi_\nu}$ is 3 for $n\equiv1\pmod3$ and zero otherwise. With $S=\sqrt3\,a^2/2$ I have $6d/S=4/a$, so

$$j_n=-\frac{4ie\omega}{a}\,n\,w_n\quad\text{for }n\equiv1\pmod3,\qquad j_n=0\quad\text{otherwise}.\tag{6}$$

This reproduces (3) as an interference between three bonds. For a weak field, the terms $p=-2,-1,0$ of (5) give, to order $\beta^2$,

$$w_2=\frac{3\gamma^2\beta^2(\hbar\omega)^2}{4\,(\Delta^2-\hbar^2\omega^2)(\Delta^2-4\hbar^2\omega^2)}.$$

This is nonzero, so the model emits a counter-rotating second harmonic whose weak-field amplitude grows as $E_0^2$.

## Problem 6. Monolayer MoS₂ in circular light

I take the monolayer to be a flat triangular net of Mo atoms, with one S atom above and one below the centre of each triangle of one orientation. Light arrives along the normal $z$. (a) Find the allowed harmonics under the premises of Problem 4, and compare with the bulk crystal. (b) Evaluate their strengths in the honeycomb model.

**Solution.** (a) The rotation by $2\pi/3$ about a Mo atom is a symmetry. An inversion, or a half turn about $z$, that maps the Mo net onto itself exchanges filled and empty triangles, so neither is a symmetry. Thus $N=3$, and (3) allows

- co-rotating harmonics at $q=3l+1=1,4,7,\dots$;
- counter-rotating harmonics at $q=3l-1=2,5,8,\dots$;
- no in-plane emission at $q=3,6,9,\dots$

The space group compiled for bulk 2H-MoS₂ is $P6_3/mmc$ (listed by arXiv:1605.07067). Its sixfold screw axis has a rotation by $2\pi/6$ as its point part, so in a uniform circular field Problem 4 gives the in-plane orders $6l\pm1$. I recover this in the model by adding a second, uncoupled layer turned by $\pi$. The change $\phi_\nu\to\phi_\nu+\pi$ multiplies $j_n$ by $(-1)^{n-1}$. The orders 2, 4 and 8 cancel between the two layers, while the amplitudes of 1, 5 and 7 double.

(b) I let A stand for the Mo site and B for the S pair. For the layer I adopt the compiled bulk lattice constant $a=$ 3.16 Å from the same source, which gives a projected bond length $d=$ 1.82 Å. The gap $\Delta=$ 1.8 eV and the hopping $\gamma=$ 0.1 eV are assumed parameters, so the strengths below belong to the model, at order $\gamma^2$.

I choose a drive with $\hbar\omega=$ 0.4 eV and $E_0=$ 2 V/nm. Then $\beta=$ 0.912 and $\Delta/\hbar\omega=$ 4.5. The latter is not an integer, so no denominator in (5) vanishes. Equation (6) gives a fundamental sheet current $|j_1|=$ 880 A/m.

A current sheet in vacuum radiates along its normal a field of magnitude $|\mathbf j|/(2\varepsilon_0c)$, with the same factor at every frequency. The intensity of an allowed order, relative to that radiated by the sheet at the fundamental, is therefore

$$\frac{I_q}{I_1}=\left(\frac{q\,w_q}{w_1}\right)^2,$$

from which $\gamma$ cancels.

| Order $q$ | Index $n$ | Sense | $I_q/I_1$ |
|---|---|---|---|
| 1 | $+1$ | co-rotating | 1 |
| 2 | $-2$ | counter-rotating | 0.161 |
| 3 | none | forbidden | 0 |
| 4 | $+4$ | co-rotating | 0.00565 |
| 5 | $-5$ | counter-rotating | 0.00954 |
| 6 | none | forbidden | 0 |
| 7 | $+7$ | co-rotating | 3.46 × 10⁻⁵ |
| 8 | $-8$ | counter-rotating | 6.04 × 10⁻⁷ |

A single bond does oscillate at the third harmonic, with $w_3/w_1=$ 0.0578. At that order the three bonds oscillate in phase, and their direction vectors add to zero. The same cancellation removes every multiple of 3 and leaves the monolayer with the orders $3l+1$, which turn with the drive, and $3l-1$, which turn against it.